# Cranking moment of inertia of a few lithium atoms in a deformed tweezer

## Problem

A tweezer holds $N$ atoms of $^6$Li, of mass $m$ = 6.015 amu, shared equally between two spin states. In the model used here the atoms are fermions that do not interact, the temperature is zero, and both spin states feel the potential

$$V=\tfrac12 m\left(\omega_x^2x^2+\omega_y^2y^2+\omega_z^2z^2\right).$$

The frequencies $\nu_i=\omega_i/2\pi$ are assumed parameters, so every result below is that of the model. Two of them are fixed: $\nu_x$ = 20 kHz and $\nu_z$ = 2.0 kHz. The third and the atom number define five cases.

| Case | A | B | C | D | E |
|---|---|---|---|---|---|
| $N$ | 12 | 12 | 12 | 12 | 10 |
| assumed $\nu_y$ (kHz) | 2.5 | 3.2 | 4.0 | 5.0 | 2.5 |

The trap turns about its $x$ axis with angular velocity $\Omega$, where $\Omega/2\pi$ = 50 Hz. The rotation acts on the orbital motion and leaves the spin states unchanged.

(a) Derive the moment of inertia $\mathcal J$ for slow rotation.

(b) Find when it equals the rigid value and when the irrotational value.

(c) Evaluate all three in the five cases.

(d) Find the angular momentum at the given $\Omega$ and compare it with $\mathcal J\Omega$.

## Solution

### (a) The cranking formula

**On what is summed.** Throughout, $\omega_y>\omega_z$, and positive $\Omega$ carries the $y$ axis toward the $z$ axis. An orbital of the resting trap has the energy $\varepsilon=\sum_i\hbar\omega_i(n_i+\tfrac12)$. We take the ground state to be a non-degenerate Slater determinant: each orbital holds two atoms or none, and a gap separates the filled orbitals from the empty ones. Part (c) verifies this for the five cases. Define

$$S_i=\sum_{\text{atoms}}\left(n_i+\tfrac12\right),\qquad i=x,y,z.$$

The sum runs over atoms, so a filled orbital counts twice and no further spin factor appears.

**On the term $-\Omega L_x$.** Let $H$ be the Hamiltonian of the resting trap and $L_x=\sum(yp_z-zp_y)$. The turning trap has the Hamiltonian $UHU^\dagger$ with $U=\exp(-i\Omega tL_x/\hbar)$. Writing the state as $U\psi$ gives a Schrödinger equation for $\psi$ with the time-independent operator

$$H'=H-\Omega L_x .$$

The gas is taken to be in the lowest state of $H'$, with eigenvalue $E'(\Omega)$. Since $U$ commutes with $L_x$, the expectation value of $L_x$ in $\psi$ is the angular momentum in the laboratory. The Hellmann–Feynman theorem gives it, and its slope defines the moment of inertia:

$$\langle L_x\rangle=-\frac{dE'}{d\Omega},\qquad \mathcal J=\lim_{\Omega\to0}\frac{\langle L_x\rangle}{\Omega}. \tag{1}$$

**On the factor 2 and the sign.** The wave function of the resting ground state can be chosen real, while $L_x$ is Hermitian and purely imaginary in the position representation. The first-order shift therefore vanishes. As a one-body operator that leaves spin alone, $L_x$ lifts one atom from a filled state $h$ to an empty state $p$ of the same spin. Second-order perturbation theory gives $E'=E_0-\tfrac12\mathcal J\Omega^2$ with

$$\mathcal J=2\sum_{h\ \text{filled}}\ \sum_{p\ \text{empty}}\frac{|\langle p|L_x|h\rangle|^2}{\varepsilon_p-\varepsilon_h}. \tag{2}$$

This is the Inglis formula; its factor 2 comes from differentiating $\Omega^2$ in (1). Although $E'$ falls with rotation, the energy $\langle H\rangle=E'+\Omega\langle L_x\rangle=E_0+\tfrac12\mathcal J\Omega^2$ rises.

**On the two kinds of transition.** For one atom put

$$y=\sqrt{\frac{\hbar}{2m\omega_y}}\,(a_y+a_y^\dagger),\qquad p_y=i\sqrt{\frac{\hbar m\omega_y}{2}}\,(a_y^\dagger-a_y),$$

and likewise for $z$. Multiplying out $yp_z-zp_y$, the mass cancels:

$$L_x=\frac{i\hbar}{2\sqrt{\omega_y\omega_z}}\Big[(\omega_y+\omega_z)(a_z^\dagger a_y-a_y^\dagger a_z)-(\omega_y-\omega_z)(a_y^\dagger a_z^\dagger-a_ya_z)\Big]. \tag{3}$$

The first term exchanges a quantum between the two directions. The second creates or destroys a pair of quanta. Neither changes $n_x$. From the orbital $(n_y,n_z)$ there are four moves:

| Final orbital | Squared element in units of $\hbar^2/4\omega_y\omega_z$ | Energy change |
|---|---|---|
| $(n_y+1,n_z-1)$ | $(\omega_y+\omega_z)^2(n_y+1)n_z$ | $\hbar(\omega_y-\omega_z)$ |
| $(n_y-1,n_z+1)$ | $(\omega_y+\omega_z)^2n_y(n_z+1)$ | $-\hbar(\omega_y-\omega_z)$ |
| $(n_y+1,n_z+1)$ | $(\omega_y-\omega_z)^2(n_y+1)(n_z+1)$ | $\hbar(\omega_y+\omega_z)$ |
| $(n_y-1,n_z-1)$ | $(\omega_y-\omega_z)^2n_yn_z$ | $-\hbar(\omega_y+\omega_z)$ |

No energy change vanishes, since $\omega_y\ne\omega_z$. Degenerate orbitals, such as $(1,0)$ and $(0,2)$ at $\omega_y=2\omega_z$, are thus not connected by $L_x$.

**On why Pauli blocking can be ignored in the sum.** Extend the sum over $p$ in (2) to the filled states as well. Each added pair of filled states $h,h'$ then occurs twice, as $h\to h'$ and as $h'\to h$. The two terms have the same squared element and opposite denominators, so they cancel. Every atom may therefore be given all four moves, and the exclusion principle enters through the choice of filled orbitals alone.

**On the sum itself.** The two exchange moves combine through

$$(n_y+1)n_z-n_y(n_z+1)=n_z-n_y,$$

and the two pair moves through

$$(n_y+1)(n_z+1)-n_yn_z=n_y+n_z+1.$$

The products $n_yn_z$ have dropped out. Summed over atoms, the two right-hand sides are $S_z-S_y$ and $S_y+S_z$, and (2) becomes

$$\boxed{\ \mathcal J=\frac{\hbar}{2\omega_y\omega_z}\left[\frac{(\omega_y-\omega_z)^2}{\omega_y+\omega_z}(S_y+S_z)+\frac{(\omega_y+\omega_z)^2}{\omega_y-\omega_z}(S_z-S_y)\right]\ } \tag{4}$$

We call the first part the pair term and the second the exchange term. Both have the unit of $\hbar/\omega$, which is J s² = kg m².

### (b) The two reference values

**On the rigid value.** An oscillator orbital has $\langle y^2\rangle=\hbar(n_y+\tfrac12)/m\omega_y$. The second moments of the cloud are therefore

$$Y=\sum\langle y^2\rangle=\frac{\hbar S_y}{m\omega_y},\qquad Z=\sum\langle z^2\rangle=\frac{\hbar S_z}{m\omega_z}.$$

The same density turning as a solid body would have

$$\mathcal J_{\rm rig}=m(Y+Z)=\hbar\left(\frac{S_y}{\omega_y}+\frac{S_z}{\omega_z}\right). \tag{5}$$

**On what “irrotational” means.** Multiply the resting ground state by the phase factor $\exp\left(im\kappa\sum yz/\hbar\right)$, with a real parameter $\kappa$. This leaves the density unchanged and imprints the curl-free velocity field $\kappa\nabla(yz)$. It shifts $p_y$ by $m\kappa z$ and $p_z$ by $m\kappa y$. Terms linear in the momenta average to zero in a real state, so

$$\langle H'\rangle=E_0+\tfrac12m\kappa^2(Y+Z)-\Omega m\kappa(Y-Z).$$

The minimum lies at $\kappa=\Omega(Y-Z)/(Y+Z)$ and equals $E_0-\tfrac12\mathcal J_{\rm irr}\Omega^2$, with

$$\mathcal J_{\rm irr}=m\,\frac{(Y-Z)^2}{Y+Z}. \tag{6}$$

By the variational principle $E'$ cannot lie above this minimum. Hence $\mathcal J\ge\mathcal J_{\rm irr}$.

**On the two conditions, which are necessary as well as sufficient.** Collecting the coefficients of $S_y$ and $S_z$ in (4) gives

$$\mathcal J=\frac{\hbar}{\omega_y^2-\omega_z^2}\left[\frac{\omega_y^2+3\omega_z^2}{\omega_z}S_z-\frac{3\omega_y^2+\omega_z^2}{\omega_y}S_y\right]. \tag{7}$$

Subtracting (5) leaves

$$\mathcal J-\mathcal J_{\rm rig}=\frac{4\hbar\,(\omega_zS_z-\omega_yS_y)}{\omega_y^2-\omega_z^2}. \tag{8}$$

From (5) and (6), $\mathcal J_{\rm rig}-\mathcal J_{\rm irr}=4\hbar S_yS_z/(\omega_zS_y+\omega_yS_z)$. Adding this to (8) gives

$$\mathcal J-\mathcal J_{\rm irr}=\frac{4\hbar\,\omega_y\omega_z\,(S_z^2-S_y^2)}{(\omega_y^2-\omega_z^2)(\omega_zS_y+\omega_yS_z)}. \tag{9}$$

The moment is thus rigid if and only if $\omega_yS_y=\omega_zS_z$, and irrotational if and only if $S_y=S_z$. In the second case the exchange term vanishes, and (4) and (5) give

$$\frac{\mathcal J}{\mathcal J_{\rm rig}}=\left(\frac{\omega_y-\omega_z}{\omega_y+\omega_z}\right)^2. \tag{10}$$

**On the meaning of the rigid condition.** Since $\sum\langle p_y^2\rangle=m\hbar\omega_yS_y$, and likewise for $z$, the condition says that the momentum distribution has equal widths along $y$ and $z$. It also marks the minimum of the energy $\hbar(\omega_yS_y+\omega_zS_z)$ at fixed filling and fixed product $\omega_y\omega_z$, because two positive terms with a fixed product have their least sum when they are equal. In the tweezer the frequencies are imposed, so the condition has to be met by tuning $\omega_y/\omega_z$ to $S_z/S_y$.

### (c) The five cases

**On which orbitals are filled.** Put $r=\omega_y/\omega_z$. An orbital $(n_y,n_z)$ with $n_x=0$ lies $\hbar\omega_z(rn_y+n_z)$ above the lowest one. Twelve atoms fill six orbitals and ten atoms fill five. The five orbitals

$$(0,0),\quad(0,1),\quad(1,0),\quad(0,2),\quad(1,1)$$

are the lowest for $1<r<2$. For twelve atoms the sixth is $(2,0)$ while $2r<3$, and $(0,3)$ beyond that. The latter filling lasts until $(0,4)$ falls below $(1,1)$ at $r=3$.

| Filling | $N$ | Orbital added to the five | Interval | $S_y$ | $S_z$ |
|---|---|---|---|---|---|
| I | 12 | $(2,0)$ | $1<r<3/2$ | 14 | 14 |
| II | 12 | $(0,3)$ | $3/2<r<3$ | 10 | 20 |
| III | 10 | none | $1<r<2$ | 9 | 13 |

The gaps between the last filled and the first empty orbital follow.

| Case | $r$ | Filling | Gap$/h$ | Value (kHz) |
|---|---|---|---|---|
| A | 1.25 | I | $3\nu_z-2\nu_y$ | 1.0 |
| B | 1.60 | II | $2\nu_y-3\nu_z$ | 0.40 |
| C | 2 | II | $\nu_z$ | 2.0 |
| D | 2.50 | II | $3\nu_z-\nu_y$ | 1.0 |
| E | 1.25 | III | $\nu_y-\nu_z$ | 0.50 |

In each case the first empty orbital lies at most $4\hbar\omega_z$ above the lowest one. Since $\nu_x>4\nu_z$, orbitals with $n_x\ge1$ lie higher still and stay empty. All gaps are positive, as (2) requires.

**On the units, in case C.** Here $\omega_y$ = 2.51 × 10⁴ s⁻¹ and $\omega_z$ = 1.26 × 10⁴ s⁻¹. With $\hbar$ = 1.05 × 10⁻³⁴ J s, the pair term of (4) is 2.10 × 10⁻³⁸ kg m² and the exchange term is 1.89 × 10⁻³⁷ kg m². Their sum is

$\mathcal J$ = 2.10 × 10⁻³⁷ kg m².

The second moments are $Y$ = 4.20 × 10⁻¹² m² and $Z$ = 1.68 × 10⁻¹¹ m². With $m$ = 9.99 × 10⁻²⁷ kg they give $m(Y+Z)$ = 2.10 × 10⁻³⁷ kg m². The two values agree because $r=S_z/S_y=2$. The mass sets the size of the cloud but cancels from all three moments of inertia.

**On the blocked moves, counted directly.** Filling II tests the cancellation argument. Call the product of quantum numbers in a squared element its weight. The open exchange moves are $(0,3)\to(1,2)$ and $(1,1)\to(2,0)$, with weights 3 and 2. The open pair moves start from $(0,1)$, $(0,2)$, $(0,3)$, $(1,0)$ and $(1,1)$, with weights 2, 3, 4, 2 and 4. Doubled for spin, the totals are 10 and 30. These are $S_z-S_y$ and $S_y+S_z$, as in (4).

**On the results.** Equations (4), (5) and (6) give the following values, with the unit $\mathcal J_0=\hbar/\omega_z$ = 8.39 × 10⁻³⁹ kg m².

| Case | $\mathcal J$ (kg m²) | $\mathcal J/\mathcal J_0$ | $\mathcal J_{\rm rig}/\mathcal J_0$ | $\mathcal J_{\rm irr}/\mathcal J_0$ |
|---|---|---|---|---|
| A | 2.61 × 10⁻³⁹ | 0.311 | 25.2 | 0.311 |
| B | 3.06 × 10⁻³⁷ | 36.5 | 26.2 | 7.20 |
| C | 2.10 × 10⁻³⁷ | 25 | 25 | 9 |
| D | 1.69 × 10⁻³⁷ | 20.2 | 24 | 10.7 |
| E | 2.74 × 10⁻³⁷ | 32.6 | 20.2 | 1.67 |

**On case A: irrotational without interactions.** Filling I contains every orbital with $n_y+n_z\le2$. An exchange move conserves $n_y+n_z$, so each one ends on a filled orbital and is blocked. The pair term remains, and by (10) the moment is 0.0123 of the rigid value. An irrotational moment of inertia therefore does not by itself imply superfluidity.

**On cases B to D: the rigid value is no upper bound.** These cases share one filling, and (8) has the sign of $2-r$. The ratio $\mathcal J/\mathcal J_{\rm rig}$ is 1.39 in B, 1 in C and 0.841 in D.

**On the passage from A to B.** At $r=3/2$ the orbitals $(2,0)$ and $(0,3)$ cross. They differ in the parity of $n_y+n_z$, which (3) conserves, so the rotation does not mix them. The ground-state moment jumps there from 0.933 $\mathcal J_0$ to 42.7 $\mathcal J_0$.

**On case E: two atoms fewer.** Emptying $(2,0)$ opens the exchange move $(1,1)\to(2,0)$, whose denominator is $\hbar(\omega_y-\omega_z)$. In the same trap as A, the moment grows by a factor of 105, while the rigid value falls to 0.802 of its former size.

### (d) Finite angular velocity

**On solving the turning trap to all orders.** Completing squares, the part of $H'$ that acts on $y$ and $z$ is, for one atom,

$$\frac{(p_y+m\Omega z)^2+(p_z-m\Omega y)^2}{2m}+\frac m2\left[(\omega_y^2-\Omega^2)y^2+(\omega_z^2-\Omega^2)z^2\right].$$

For $\Omega<\omega_z$ this quadratic form is positive definite. By Williamson's theorem it is then a sum of two independent oscillators with the frequencies of the classical motion. Hamilton's equations give

$$\ddot y=-(\omega_y^2-\Omega^2)y+2\Omega\dot z,\qquad \ddot z=-(\omega_z^2-\Omega^2)z-2\Omega\dot y .$$

A solution proportional to $e^{-i\omega t}$ requires $(\omega_y^2-\Omega^2-\omega^2)(\omega_z^2-\Omega^2-\omega^2)=4\Omega^2\omega^2$. With $Q=\omega_y^2+\omega_z^2$ the roots are

$$\omega_\pm^2=\tfrac12Q+\Omega^2\pm W,\qquad W=\sqrt{\tfrac14(\omega_y^2-\omega_z^2)^2+2\Omega^2Q}. \tag{11}$$

As $\Omega\to0$, $\omega_+\to\omega_y$ and $\omega_-\to\omega_z$. At fixed filling, therefore, $E'=\hbar(\omega_xS_x+\omega_+S_y+\omega_-S_z)$. Differentiating (11) gives $d\omega_\pm/d\Omega=\Omega(1\pm Q/W)/\omega_\pm$, and (1) yields

$$\langle L_x\rangle=\hbar\Omega\left[\frac{S_z}{\omega_-}\left(\frac QW-1\right)-\frac{S_y}{\omega_+}\left(\frac QW+1\right)\right]. \tag{12}$$

For $\Omega\to0$, $W\to\tfrac12(\omega_y^2-\omega_z^2)$, and $\langle L_x\rangle/\Omega$ reduces to (7). This derives the cranking formula a second time, without perturbation theory.

**On what “slow” means.** The root in (11) can be written

$$W=\tfrac12(\omega_y^2-\omega_z^2)\sqrt{1+\frac{\Omega^2}{\Omega_c^2}},\qquad \Omega_c=\frac{\omega_y^2-\omega_z^2}{\sqrt{8Q}}.$$

Its power series in $\Omega$ has the radius of convergence $\Omega_c$, a scale set by the anisotropy. At $\Omega/2\pi$ = 50 Hz the values are as follows; the last column is $\langle L_x\rangle/\mathcal J\Omega-1$.

| Case | $\Omega_c/2\pi$ (Hz) | $\omega_+/\omega_-$ | $\mathcal J\Omega/\hbar$ | $\langle L_x\rangle/\hbar$ | Deviation (%) |
|---|---|---|---|---|---|
| A | 248 | 1.256 | 0.007778 | 0.007786 | 0.10 |
| B | 585 | 1.603 | 0.9127 | 0.9095 | −0.34 |
| C | 949 | 2.002 | 0.6250 | 0.6243 | −0.11 |
| D | 1380 | 2.502 | 0.5048 | 0.5046 | −0.034 |
| E | 248 | 1.256 | 0.8161 | 0.8002 | −1.9 |

In the turning trap $\omega_+/\omega_-$ takes the place of $r$ in ordering the orbitals. It stays inside the interval of each filling, so each filling is still the lowest state of $H'$.

**On why A and E differ in the same trap.** For $S_y=S_z$ the energy depends on the two modes through their sum, and

$$(\omega_++\omega_-)^2=Q+2\Omega^2+2\sqrt{(\omega_y^2-\Omega^2)(\omega_z^2-\Omega^2)}$$

does not contain $W$. The scale $\Omega_c$ thus drops out of case A but remains in case E. The deviation in A is less than a tenth of that in E in magnitude.

**On the pole at $\omega_y=\omega_z$.** For $S_z\ne S_y$, (4) diverges as the trap becomes round, while $\Omega_c$ goes to zero. Setting $\omega_y=\omega_z$ first, at fixed filling and $0<\Omega<\omega_z$, gives $\omega_\pm=\omega_z\pm\Omega$ and

$$\langle L_x\rangle=\hbar(S_z-S_y).$$

This is $4\hbar$ for filling III and zero for filling I. The divergence is thus the slope of a finite step in $\langle L_x\rangle$ at $\Omega=0$, and for filling III the limits $\Omega\to0$ and $\omega_y\to\omega_z$ do not commute.

**On the premises.** Equation (4) holds for non-interacting fermions in a harmonic trap with $\omega_y\ne\omega_z$, in a non-degenerate ground state, in the limit $\Omega\to0$. Equation (12) replaces that limit by $\Omega<\omega_z$ at fixed filling.